Dear colleague,

For particular values of $A/\sqrt{B}$, an electron in the radial well $U(r)=-Ar^2+Br^6$ has a group of levels that are the zeros of a single polynomial. I derive for you here the recurrence that generates this polynomial, the factorisation that turns its zeros into levels, the symmetry of those levels under a change of sign, and the vanishing of the polynomial norms. The last section puts in numbers for an $l=1$ electron in a model of a spherical silicon nanocrystal.

## 1. Premises and units

I use three premises.

1. The electron is a single particle with a constant, isotropic effective mass $m$ and no spin-dependent forces. It obeys the Schrödinger equation with the potential energy $U(r)=-Ar^2+Br^6$, with $B>0$, for all $r\ge 0$. Its energy $\varepsilon$ is measured from $U(0)=0$.
2. Its wave function is $Y_{lm_l}(\theta,\phi)\,u(r)/r$, with $l=0,1,2,\dots$ A bound state is a square-integrable $u$ that behaves as $r^{l+1}$ at the origin. By a level I mean an eigenvalue at fixed $l$.
3. From Section 3 onward, $A$ and $B$ are tuned so that the number $J$ defined below is a positive integer.

The first two premises give the radial equation

$$-\frac{\hbar^2}{2m}\frac{d^2u}{dr^2}+\left[\frac{\hbar^2 l(l+1)}{2mr^2}-Ar^2+Br^6\right]u=\varepsilon u .$$

Choose the unit of length $b$ so that the kinetic scale $\hbar^2/(2mb^2)$ equals the sextic scale $Bb^6$, and take their common value as the unit of energy:

$$b=\left(\frac{\hbar^2}{2mB}\right)^{1/8},\qquad \varepsilon_*=\frac{\hbar^2}{2mb^2}=Bb^6 .\tag{1}$$

With $x=r/b$ and $E=\varepsilon/\varepsilon_*$, the well is described by one dimensionless number,

$$\lambda=\frac{Ab^2}{\varepsilon_*}=\frac{A}{\hbar}\sqrt{\frac{2m}{B}} .$$

I trade $l$ and $\lambda$ for two parameters $s$ and $J$, defined by

$$s=\frac{2l+3}{4},\qquad \lambda=4s+4J-2=4J+2l+1 .\tag{2}$$

Since $4s-1=2l+2$ and $4s-3=2l$, the centrifugal coefficient is $l(l+1)=(4s-1)(4s-3)/4$. The radial equation becomes

$$-u''+Vu=Eu,\qquad V=x^6-(4s+4J-2)x^2+\frac{(4s-1)(4s-3)}{4x^2},\tag{3}$$

on $0<x<\infty$. Premise 2 gives $s\ge 3/4$ and the boundary behaviour $u\propto x^{2s-1/2}$ at the origin.

The potential $V$ is continuous for $x>0$, is bounded below, and tends to $+\infty$ at large $x$. Under these conditions and our boundary condition, Sturm–Liouville theory gives a discrete sequence of nondegenerate levels $E_0<E_1<\dots$ that grows without bound. Sturm's oscillation theorem adds that the eigenfunction of $E_k$ has $k$ nodes in $0<x<\infty$. I shall use this node count to tell you which levels we have found.

## 2. The series and its recurrence

Take out of $u$ a factor that carries the required power at the origin and decays at infinity:

$$u=g(x)\,f,\qquad g=x^{p}e^{-x^4/4},\qquad p=2s-\tfrac12=l+1 .$$

Its logarithmic derivative is $g'/g=p/x-x^3$. Differentiating once more and using $2p+3=4s+2$ gives

$$\frac{g''}{g}=\left(\frac px-x^3\right)^2-\frac{p}{x^2}-3x^2=\frac{p(p-1)}{x^2}-(4s+2)x^2+x^6 .$$

Because $p(p-1)=l(l+1)$, the centrifugal and sextic terms cancel in the difference $V-g''/g$, which equals $-4(J-1)x^2$. Insert $u''=g''f+2g'f'+gf''$ in (3) and divide by $g$:

$$-f''-2\left(\frac px-x^3\right)f'-4(J-1)x^2f=Ef .$$

This equation is unchanged by $x\to-x$, so I pass to $z=x^2$. With subscripts for derivatives in $z$, we have $f'=2xf_z$ and $f''=2f_z+4zf_{zz}$. The constant multiplying $f_z$ is $-(2+4p)=-8s$, and the equation reads

$$\hat h f=Ef,\qquad \hat h f=-4zf_{zz}+(4z^2-8s)f_z-4(J-1)zf .\tag{4}$$

Equation (4) is a biconfluent Heun equation. It has a regular singular point at $z=0$, with exponents $0$ and $1-2s$, and no other finite singular point. The second exponent gives $u\propto x^{-l}$, which premise 2 excludes. The solution we need is therefore a power series $f=\sum_{n\ge0}c_nz^n$, which I normalise by $c_0=1$. By Fuchs's theorem it converges for all finite $z$, whatever the value of $E$. The levels are those $E$ for which $gf$ is also square-integrable.

Acting on a single power, $\hat h$ gives

$$\hat h\,z^n=-4n(n+2s-1)\,z^{n-1}+4(n-J+1)\,z^{n+1}.\tag{5}$$

Comparing the coefficients of $z^{n-1}$ on the two sides of (4) then yields, for $n\ge1$ and with $c_{-1}=0$,

$$-4n(n+2s-1)\,c_n+4(n-J-1)\,c_{n-2}=E\,c_{n-1}.\tag{6}$$

The factor multiplying $c_n$ is nonzero because $s>0$, so (6) fixes each coefficient from the two before it. To absorb that factor, write

$$c_n=\kappa_nP_n(E),\qquad \kappa_n=\frac{(-1/4)^n}{n!\,(2s)_n},\tag{7}$$

where $(2s)_n=2s(2s+1)\cdots(2s+n-1)$ and $(2s)_0=1$. This definition gives the two ratios

$$\frac{\kappa_n}{\kappa_{n-1}}=-\frac{1}{4n(n+2s-1)},\qquad \frac{\kappa_{n-2}}{\kappa_{n-1}}=-4(n-1)(n+2s-2),$$

the second for $n\ge2$. Divide (6) by $\kappa_{n-1}$. The first term becomes $P_n$, and the second becomes $-16(n-1)(n-J-1)(n+2s-2)P_{n-2}$. Hence

$$\boxed{P_n=E\,P_{n-1}+16(n-1)(n-J-1)(n+2s-2)\,P_{n-2}}\tag{8}$$

for $n\ge2$, with $P_0=1$ and $P_1=E$. These are the Bender–Dunne polynomials. By induction, $P_n$ has degree $n$ in $E$ and is monic, meaning that its leading coefficient is 1. The next two are

$$P_2=E^2-32s(J-1),\qquad P_3=E^3-32\left[(3J-5)s+J-2\right]E .$$

For the proofs below I shift the index by one and name the coefficient:

$$P_{n+1}=E\,P_n-a_nP_{n-1},\qquad a_n=16\,n\,(J-n)(n+2s-1).\tag{9}$$

Everything so far holds for any real $J$.

## 3. The factorisation

Now let $J$ be a positive integer. By (2), this is the following condition on your well:

$$A=(4J+2l+1)\,\hbar\sqrt{\frac{B}{2m}} .\tag{10}$$

For $n\ge1$ the factors $n$ and $n+2s-1$ in $a_n$ are positive, so $a_n$ has the sign of $J-n$. It is positive for $1\le n\le J-1$, zero at $n=J$, and negative for $n>J$.

At $n=J$ the recurrence (9) loses its last term and gives $P_{J+1}=EP_J$. Thus two consecutive polynomials, $P_J$ and $P_{J+1}$, contain the factor $P_J$, with quotients $Q_0=1$ and $Q_1=E$. Suppose that, for some $n\ge1$, we have $P_{J+n-1}=P_JQ_{n-1}$ and $P_{J+n}=P_JQ_n$ with polynomial quotients. Then (9) gives

$$P_{J+n+1}=P_J\left(E\,Q_n-a_{J+n}Q_{n-1}\right),$$

and the bracket is again a polynomial. By induction,

$$\boxed{P_{J+n}(E)=P_J(E)\,Q_n(E)\qquad(n\ge0)}\tag{11}$$

Inserting the value of $a_{J+n}$ shows that the quotients have their own recurrence,

$$Q_{n+1}=E\,Q_n+16\,n\,(J+n)(J+n+2s-1)\,Q_{n-1}.\tag{12}$$

Each $Q_n$ is monic of degree $n$; for example, $Q_2=E^2+16(J+1)(J+2s)$.

## 4. The zeros of $P_J$ are the lowest $J$ levels

**Each zero ends the series.** If $P_J(E)=0$, then (11) makes $P_n(E)$ vanish for every $n\ge J$. The solution of (3) is then

$$u(x)=x^{2s-1/2}\,e^{-x^4/4}\sum_{n=0}^{J-1}\frac{(-1/4)^n\,P_n(E)}{n!\,(2s)_n}\,x^{2n}.\tag{13}$$

It has the required power at the origin. It is square-integrable because $e^{-x^4/4}$ falls faster than any power grows. It is therefore a bound state, and $E$ is a level.

**There are no other terminating solutions.** Suppose that a polynomial $f$ of degree $d$ solves (4), for some real $J$. By (5), $\hat hf$ contains the term $4(d-J+1)c_dz^{d+1}$, while $Ef$ contains no such power. Hence $J=d+1$, a positive integer. Moreover $c_J=0$, which by (7) means $P_J(E)=0$. The series thus terminates if and only if (10) holds with a positive integer $J$ and $E$ is a zero of $P_J$. Its degree in $z$ is then $J-1$.

**The zeros are real and distinct.** Since $a_1,\dots,a_{J-1}$ are positive, we can form a real symmetric $J\times J$ matrix $T$, with rows and columns numbered from 0. Its nonzero entries are

$$T_{n-1,n}=T_{n,n-1}=\sqrt{a_n},\qquad n=1,\dots,J-1 .$$

Let $D_n$ be the determinant of the upper left $n\times n$ block of $E-T$, with $D_0=1$. Then $D_1=E$, and expansion along the last row gives $D_{n+1}=ED_n-a_nD_{n-1}$. This is the recurrence (9) with the same starting values, so

$$P_J(E)=\det(E-T).$$

The zeros of $P_J$ are the eigenvalues of a real symmetric matrix and are therefore real. In the equation $Tv=Ev$, row $n$ determines $v_{n+1}$ from the preceding components, because $\sqrt{a_{n+1}}\ne0$ for $n\le J-2$. An eigenvector is thus fixed by $v_0$, and each eigenspace has dimension one. A real symmetric matrix has a complete set of eigenvectors, so $T$ has $J$ distinct eigenvalues.

**They lie at the bottom of the spectrum.** The factor $g$ is positive for $x>0$, so the nodes of (13) are the positive zeros of $f(z)$. A polynomial of degree $J-1$ has at most $J-1$ of them. By the oscillation theorem, our $J$ distinct levels have $J$ distinct node counts. These counts must then be $0,1,\dots,J-1$. The zeros of $P_J$, in increasing order, are therefore $E_0,\dots,E_{J-1}$, the lowest $J$ levels at the given $l$, with none missing between them. The higher levels belong to series that do not terminate.

If you keep the well fixed and change $l$, the combination $4J+2l+1$ stays fixed. Raising $l$ by two lowers $J$ by one, so the same well also has closed-form levels at $l+2,\ l+4,\dots$ as long as $J$ remains positive. Changing $l$ by one makes $J$ a half-integer, and no series terminates for that angular momentum.

## 5. The symmetry under $E\to-E$

The polynomials have definite parity:

$$P_n(-E)=(-1)^nP_n(E).\tag{14}$$

This is true of $P_0$ and $P_1$. If it is true of $P_{n-1}$ and $P_n$, then both terms on the right of (9) have the parity $(-1)^{n+1}$, which completes the induction.

With each zero of $P_J$, its negative is therefore also a zero. Reversing the sign reverses the order, so

$$\boxed{E_{J-1-k}=-E_k\qquad(k=0,\dots,J-1)}\tag{15}$$

The centre of this symmetry is the energy $U(0)$. For odd $J$, the middle level of the group lies at that energy. The first three cases follow from the polynomials written below (8):

| $J$ | $P_J$ | lowest $J$ levels |
|---|---|---|
| 1 | $E$ | $0$ |
| 2 | $E^2-32s$ | $\pm4\sqrt{2s}$ |
| 3 | $E^3-32(4s+1)E$ | $0,\ \pm4\sqrt{2(4s+1)}$ |

The wave functions are paired as well. Equations (7) and (14) give $c_n(-E)=(-1)^nc_n(E)$. Writing $f_k$ for the polynomial of level $k$, we obtain $f_{J-1-k}(z)=f_k(-z)$. You get the partner of a state by reversing the signs of the odd powers of $z$.

The pairing stops at the edge of the group. Any further level $E'$ exceeds $E_{J-1}=-E_0$. Its negative $-E'$ then lies below the lowest level $E_0$ and cannot be a level at this $l$.

## 6. The norms of the polynomials

The norms in question belong to the $P_n$ as functions of the energy. To define them, I need a linear rule $\mathcal L$ that assigns a number to each polynomial in $E$ and makes different $P_n$ orthogonal. Orthogonality to $P_0=1$, together with a choice of scale, requires

$$\mathcal L[1]=1,\qquad \mathcal L[P_n]=0\quad(n\ge1).\tag{16}$$

There is one monic $P_n$ of each degree, so they form a basis of the polynomials, and (16) determines $\mathcal L$ uniquely.

To see that this rule makes all pairs orthogonal, rearrange (9) as $EP_n=P_{n+1}+a_nP_{n-1}$, multiply by $E^{j-1}$ and apply $\mathcal L$:

$$\mathcal L[E^jP_n]=\mathcal L[E^{j-1}P_{n+1}]+a_n\,\mathcal L[E^{j-1}P_{n-1}].\tag{17}$$

I claim that $\mathcal L[E^jP_n]=0$ whenever $n>j$. For $j=0$ this is (16). If it holds for $j-1$, both terms on the right of (17) vanish for $n>j$, so it holds for $j$. Thus $P_n$ is orthogonal to every polynomial of lower degree.

Now set $j=n$ in (17). The first term on the right vanishes, leaving $\mathcal L[E^nP_n]=a_n\mathcal L[E^{n-1}P_{n-1}]$. Since $P_n$ differs from $E^n$ by a polynomial of lower degree, $\mathcal L[P_n^2]=\mathcal L[E^nP_n]$. Iterating down to $n=0$ gives

$$\mathcal L[P_jP_n]=\gamma_n\,\delta_{jn},\qquad \gamma_0=1,\qquad \gamma_n=a_1a_2\cdots a_n .$$

For $n\ge J$ the product contains $a_J=0$. For $n<J$ we multiply out the factors in (9). The squared norms are therefore

$$\boxed{\gamma_n=\begin{cases}16^n\,n!\,(2s)_n\,\dfrac{(J-1)!}{(J-1-n)!}>0, & 0\le n\le J-1,\\ 0, & n\ge J.\end{cases}}\tag{18}$$

The matrix $T$ shows how a nonzero polynomial can have zero norm. Its eigenvector for $E_k$ has the components $v_n=P_n(E_k)/\sqrt{\gamma_n}$. Indeed, row $n$ of $Tv=E_kv$ is the recurrence (9) divided by $\sqrt{\gamma_n}$, and the last row holds because $P_J(E_k)=0$. Multiplying $v$ by $\sqrt{w_k}$ gives it unit length, where

$$w_k=\left[\sum_{n=0}^{J-1}\frac{P_n(E_k)^2}{\gamma_n}\right]^{-1}>0 .\tag{19}$$

The $J$ unit eigenvectors are the columns of an orthogonal matrix. The rows of that matrix are then orthonormal too, which says

$$\sum_{k=0}^{J-1}w_k\,P_j(E_k)\,P_n(E_k)=\gamma_n\,\delta_{jn}\qquad(j,n\le J-1).$$

Putting $j=0$ shows that the weighted sum over levels obeys (16) for $n\le J-1$. By the factorisation (11) it also obeys (16) for $n\ge J$, since each term then vanishes. As (16) determines $\mathcal L$ uniquely, every polynomial $F$ satisfies

$$\mathcal L[F]=\sum_{k=0}^{J-1}w_k\,F(E_k).\tag{20}$$

The rule samples a polynomial at the $J$ closed-form levels, with positive weights. A real polynomial therefore has zero norm if and only if it vanishes at all of them, that is, if and only if it is divisible by $P_J$. The vanishing of $\gamma_n$ for $n\ge J$ and the factorisation (11) thus express the same fact. The spatial norms $\int_0^\infty u^2\,dx$ of the states (13) are different quantities, and they are finite and positive.

## 7. An $l=1$ electron in a model silicon nanocrystal

I represent the nanocrystal by the well of premise 1, with an assumed isotropic mass $m$ = 0.3 $m_e$, where $m_e$ is the free-electron mass, and an assumed length $b$ = 2.5 nm. I also assume the tuning $J$ = 3 and a crystal radius $R$ = 6 nm. The potential continues beyond $R$, which serves as the radius against which I measure the extent of the states. The numbers that follow belong to this model and are not measured properties of silicon.

For $l=1$, equation (2) gives $s=5/4$ and $\lambda$ = 15. Equations (1) and (10) give $\varepsilon_*$ = 20.3 meV, $B$ = 0.0832 meV/nm⁶ and $A$ = 48.8 meV/nm². The potential $U$ has a local maximum at the centre and its minimum on the sphere $r=(A/3B)^{1/4}$, of radius 3.74 nm, where $U$ = −454 meV. At $r=R$ it has risen to 2.13 eV.

From (9), $a_1$ = 80, $a_2$ = 112 and $a_3=0$. The polynomial $P_3=E\,(E^2-a_1-a_2)$ has the zeros

$$E_0=-8\sqrt3,\qquad E_1=0,\qquad E_2=8\sqrt3 .$$

The squared norms (18) are $\gamma_0=1$, $\gamma_1$ = 80 and $\gamma_2$ = 8960, and they vanish from $\gamma_3$ onward. The weights (19) are $5/24$, $7/12$ and $5/24$. Inserted in (20), they give $\mathcal L[E^2]$ = 80, which is $\gamma_1$.

By (13), the radial functions are $u_k=x^2e^{-x^4/4}f_k(x^2)$, with

$$f_0=1+\frac{4\sqrt3}{5}z+\frac25z^2,\qquad f_1=1-\frac27z^2,\qquad f_2=1-\frac{4\sqrt3}{5}z+\frac25z^2 .$$

The first has no positive zero. The second has one, at $z=\sqrt{7/2}$, and the third has two, at $z=\sqrt3\pm1/\sqrt2$. A zero at $z$ is a node at the radius $b\sqrt z$. The mean square radius of each state and its probability of lying outside the crystal are

$$\langle r^2\rangle_k=b^2\,\frac{\int_0^\infty x^2u_k^2\,dx}{\int_0^\infty u_k^2\,dx},\qquad W_k=\frac{\int_{R/b}^\infty u_k^2\,dx}{\int_0^\infty u_k^2\,dx}.$$

Evaluating these integrals, and converting the levels by $\varepsilon_k=\varepsilon_*E_k$, gives:

| $k$ | $\varepsilon_k$ (meV) | node radii (nm) | $\sqrt{\langle r^2\rangle_k}$ (nm) | $W_k$ |
|---|---|---|---|---|
| 0 | −282 | none | 3.56 | 4.0 × 10⁻⁶ |
| 1 | 0 | 3.42 | 3.23 | 2.4 × 10⁻⁵ |
| 2 | 282 | 2.53 and 3.90 | 3.21 | 1.1 × 10⁻⁴ |

Each of the three states has less than a thousandth of its probability outside $R$.

The same integrals tell you how the levels respond if your well departs from the tuning (10). The levels are nondegenerate at fixed $l$, so the Hellmann–Feynman theorem gives $\partial\varepsilon_k/\partial A=-\langle r^2\rangle_k$ at fixed $B$ and $m$. To first order, raising $A$ by one per cent lowers the levels $k=0,1,2$ by 6.20 meV, 5.10 meV and 5.02 meV. The upper spacing then becomes smaller than the lower one by 1.0 meV.

At the tuning itself, the three lowest $l=1$ levels of the model are equally spaced. The middle one lies at the potential energy of the centre, and the other two lie $8\sqrt3\,\varepsilon_*$ = 282 meV below and above it.